# Detailed balance for adatom hop barriers with a symmetric constant: verification in Python

```python
# Result under test: hop rates k_if = nu*exp(-B_if/kT) with
#   B_if = K_if + (E_f - E_i)/2,  K_if = K_fi,
# obey detailed balance with Boltzmann weights exp(-E_i/kT).
# E_i: total energy of configuration i; K: symmetric part of the barrier;
# nu: common attempt frequency; phi: energy gained per nearest-neighbour bond;
# n_i, n_f: bonds of the moving atom before and after its hop.
# Stationary distributions are found from the rates alone (state elimination),
# without using Boltzmann weights, and are then compared with those weights.
from itertools import combinations
import numpy as np
from scipy import constants as const

ROWS, COLS, ATOMS = 3, 4, 4
K0, PHI, NU, TEMP = 0.40, 0.20, 1.0e12, 300.0     # eV, eV, 1/s, K
PHI_STRONG = 0.30                                # eV
KB = const.k / const.e                           # eV/K
kT = KB * TEMP


def neighbours(site):
    r, c = divmod(site, COLS)
    steps = ((r + 1, c), (r - 1, c), (r, c + 1), (r, c - 1))
    return [a * COLS + b for a, b in steps if 0 <= a < ROWS and 0 <= b < COLS]


NEAR = [neighbours(s) for s in range(ROWS * COLS)]
states = [frozenset(c) for c in combinations(range(ROWS * COLS), ATOMS)]
index = {s: i for i, s in enumerate(states)}
N = len(states)
bonds = np.array([sum(b in s for a in s for b in NEAR[a]) // 2 for s in states])

hops = []
for i, s in enumerate(states):
    for a in s:
        rest = s - {a}
        for b in NEAR[a]:
            if b not in s:
                before = sum(x in rest for x in NEAR[a])
                after = sum(x in rest for x in NEAR[b])
                hops.append((i, index[rest | {b}], before, after))
src, dst, n_i, n_f = np.array(hops).T
assert len(set(zip(src, dst))) == len(src)       # one hop per ordered pair


def rate_matrix(barrier, temperature=TEMP, prefactor=NU):
    W = np.zeros((N, N))
    W[src, dst] = prefactor * np.exp(-barrier / (KB * temperature))
    return W


def stationary(W):
    """Stationary probabilities by subtraction-free state elimination."""
    A = W.copy()
    for k in range(N - 1, 0, -1):
        A[:k, k] /= A[k, :k].sum()
        A[:k, :k] += np.outer(A[:k, k], A[k, :k])
    p = np.zeros(N)
    p[0] = 1.0
    for k in range(1, N):
        p[k] = p[:k] @ A[:k, k]
    return p / p.sum()


def boltzmann(energy):
    w = np.exp(-(energy - energy.min()) / kT)
    return w / w.sum()


def deviation(p, q):
    return np.max(np.abs(p / q - 1))


def relaxation_rate(W, temperature_label):
    """Slowest nonzero decay rate, using the symmetrised rate matrix."""
    S = -np.sqrt(W * W.T)
    S[np.arange(N), np.arange(N)] = W.sum(axis=1)
    lam = np.linalg.eigvalsh(S)
    assert abs(lam[0]) < 1e-2 * lam[1], temperature_label
    return lam[1]


E = -PHI * bonds
dE = E[dst] - E[src]
assert np.allclose(dE, PHI * (n_i - n_f), atol=1e-12)   # total vs local count

# Main rule: stationary state and balance of every single pair
B_half = K0 + dE / 2
W_half = rate_matrix(B_half)
p_half = stationary(W_half)
dev_half = deviation(p_half, boltzmann(E))
assert dev_half < 1e-9
flow = p_half[:, None] * W_half
pair_error = np.max(np.abs(flow[src, dst] / flow[dst, src] - 1))
assert pair_error < 1e-9

# The saddle lies above both end states for these parameters
assert np.all(B_half > 0) and np.all(B_half > dE)

# Arbitrary energies and an arbitrary symmetric K for each pair
rng = np.random.default_rng(7)
E_rand = rng.uniform(0, 0.3, N)
K_rand = rng.uniform(0.3, 0.6, (N, N))
K_sym = (K_rand + K_rand.T) / 2
dE_rand = E_rand[dst] - E_rand[src]
p_rand = stationary(rate_matrix(K_sym[src, dst] + dE_rand / 2))
dev_rand = deviation(p_rand, boltzmann(E_rand))
assert dev_rand < 1e-9
p_asym = stationary(rate_matrix(K_rand[src, dst] + dE_rand / 2))
dev_asym = deviation(p_asym, boltzmann(E_rand))
assert dev_asym > 0.1                            # symmetry of K is needed

# A slope other than one half equilibrates with rescaled energies
SLOPE = 0.6
p_slope = stationary(rate_matrix(K0 + SLOPE * dE))
assert deviation(p_slope, boltzmann(2 * SLOPE * E)) < 1e-9
assert deviation(p_slope, boltzmann(E)) > 0.1

# Bond counting: same equilibrium, and its symmetric part of the barrier
B_count = K0 + PHI * n_i
W_count = rate_matrix(B_count)
assert deviation(stationary(W_count), boltzmann(E)) < 1e-9
B_table = np.zeros((N, N))
B_table[src, dst] = B_count
K_count = (B_table[src, dst] + B_table[dst, src]) / 2
assert np.allclose(K_count, K0 + PHI * (n_i + n_f) / 2, atol=1e-12)
assert np.allclose(B_count, K_count + dE / 2, atol=1e-12)
assert deviation(stationary(W_half + W_count), boltzmann(E)) < 1e-9

# Prefactor set by the initial configuration
nu_state = np.where(bonds >= 3, 2 * NU, NU)
p_nu = stationary(rate_matrix(B_half, prefactor=nu_state[src]))
expected = boltzmann(E) / nu_state
assert deviation(p_nu, expected / expected.sum()) < 1e-9
assert deviation(p_nu, boltzmann(E)) > 0.1

# Stronger bond: the plain formula gives a negative barrier for some hops
E_s = -PHI_STRONG * bonds
dE_s = E_s[dst] - E_s[src]
B_plain = K0 + dE_s / 2
assert B_plain.min() < 0
target = boltzmann(E_s)
assert deviation(stationary(rate_matrix(B_plain)), target) < 1e-9
p_cut = stationary(rate_matrix(np.maximum(0, B_plain)))
centre = COLS + 1
ring = index[frozenset(NEAR[centre])]            # four atoms round a vacancy
ring_excess = p_cut[ring] / target[ring]
ring_estimate = np.exp(-B_plain.min() / kT)
assert abs(ring_excess / ring_estimate - 1) < 0.01   # other exits are slow
B_cured = np.maximum(np.maximum(0, dE_s), B_plain)
assert deviation(stationary(rate_matrix(B_cured)), target) < 1e-9

# Relaxation: symmetrised spectrum against the plain generator at 600 K
W_hot = rate_matrix(B_half, temperature=600.0)
generator = W_hot - np.diag(W_hot.sum(axis=1))
plain = np.sort(-np.linalg.eigvals(generator).real)
assert abs(relaxation_rate(W_hot, "600 K") / plain[1] - 1) < 1e-4
tau_half = 1 / relaxation_rate(W_half, "half rule")
tau_count = 1 / relaxation_rate(W_count, "bond counting")

# Sizes of neglected effects
FLUX, E_SECOND = 0.01, 0.02                      # ML/s, eV (rough)
HOP_LENGTH, MASS_U = 0.289, 107.87               # nm, u (silver)
arrival = 1 / (FLUX * ROWS * COLS)
mass = MASS_U * const.atomic_mass
nu_sine = np.sqrt(K0 * const.e / (2 * mass)) / (HOP_LENGTH * 1e-9)
wigner = (const.h * nu_sine / (const.k * TEMP)) ** 2 / 24

print(f"Symmetric constant K = {K0:.2f} eV, bond phi = {PHI:.2f} eV")
print(f"Attempt frequency = {NU:.1e} 1/s, T = {TEMP:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"Patch {ROWS} x {COLS} sites, {ATOMS} adatoms, {N} configurations")
print(f"Directed hops = {len(src)}, reversible pairs = {len(src) // 2}")
for broken in (1, 3):
    j = np.flatnonzero((n_i == broken) & (n_f == 0))[0]
    i, f = src[j], dst[j]
    print(f"Hop breaking {broken} bond(s): E_f - E_i = {dE[j]:.2f} eV")
    back = K0 + (E[i] - E[f]) / 2
    print(f"  barriers out, back = {B_half[j]:.2f}, {back:.2f} eV")
    print(f"  rates out, back = {W_half[i, f]:.3e}, {W_half[f, i]:.3e} 1/s")
    print(f"  rate ratio out/back = {W_half[i, f] / W_half[f, i]:.3e}")
    print(f"  stationary p_f/p_i from rates = {p_half[f] / p_half[i]:.3e}")
    print(f"  saddle above initial, final = {B_half[j]:.2f}, {back:.2f} eV")
square = bonds == 4
print(f"Square-island configurations = {square.sum()}")
print(f"Square probability from rates = {p_half[square].sum():.6f}")
print(f"Square probability, Boltzmann = {boltzmann(E)[square].sum():.6f}")
print(f"Largest relative deviation from Boltzmann = {dev_half:.1e}")
print(f"Largest relative imbalance of a pair = {pair_error:.1e}")
print(f"Random E, symmetric K: deviation = {dev_rand:.1e}")
print(f"Random E, non-symmetric K: deviation = {dev_asym:.2f}")
print(f"Slope {SLOPE}: effective bond energy = {2 * SLOPE * PHI:.2f} eV")
print(f"Slope {SLOPE}: square probability = {p_slope[square].sum():.6f}")
print(f"Strong bond = {PHI_STRONG:.2f} eV: lowest B = {B_plain.min():.2f} eV")
print(f"Cut at zero: ring population / Boltzmann = {ring_excess:.3f}")
print(f"Estimate exp(-B_lowest/kT) = {ring_estimate:.3f}")
print(f"Slowest relaxation time, half rule = {tau_half:.3g} s")
print(f"Slowest relaxation time, bond counting = {tau_count:.3g} s")
print(f"Deposition flux = {FLUX} ML/s, arrival interval = {arrival:.2f} s")
print(f"Prefactor factor 2 equals energy {1000 * kT * np.log(2):.1f} meV")
print(f"Second-neighbour energy (rough) = {E_SECOND} eV")
print(f"  population factor = {np.exp(E_SECOND / kT):.2f}")
print(f"Lowest barrier = {B_half.min():.2f} eV = {B_half.min() / kT:.2f} kT")
print(f"Silver mass = {MASS_U} u, hop length = {HOP_LENGTH} nm")
print(f"Sinusoidal-barrier frequency = {nu_sine:.2e} 1/s")
print(f"Wigner tunnelling correction = {100 * wigner:.2f} percent")
print("checks complete")
```

Running it gives:

```
Symmetric constant K = 0.40 eV, bond phi = 0.20 eV
Attempt frequency = 1.0e+12 1/s, T = 300 K
kT = 0.02585 eV
Patch 3 x 4 sites, 4 adatoms, 495 configurations
Directed hops = 4080, reversible pairs = 2040
Hop breaking 1 bond(s): E_f - E_i = 0.20 eV
  barriers out, back = 0.50, 0.30 eV
  rates out, back = 3.984e+03, 9.125e+06 1/s
  rate ratio out/back = 4.367e-04
  stationary p_f/p_i from rates = 4.367e-04
  saddle above initial, final = 0.50, 0.30 eV
Hop breaking 3 bond(s): E_f - E_i = 0.60 eV
  barriers out, back = 0.70, 0.10 eV
  rates out, back = 1.740e+00, 2.090e+10 1/s
  rate ratio out/back = 8.326e-11
  stationary p_f/p_i from rates = 8.326e-11
  saddle above initial, final = 0.70, 0.10 eV
Square-island configurations = 6
Square probability from rates = 0.995718
Square probability, Boltzmann = 0.995718
Largest relative deviation from Boltzmann = 4.1e-15
Largest relative imbalance of a pair = 4.0e-15
Random E, symmetric K: deviation = 6.6e-15
Random E, non-symmetric K: deviation = 988.46
Slope 0.6: effective bond energy = 0.24 eV
Slope 0.6: square probability = 0.999087
Strong bond = 0.30 eV: lowest B = -0.05 eV
Cut at zero: ring population / Boltzmann = 6.917
Estimate exp(-B_lowest/kT) = 6.918
Slowest relaxation time, half rule = 0.156 s
Slowest relaxation time, bond counting = 36.5 s
Deposition flux = 0.01 ML/s, arrival interval = 8.33 s
Prefactor factor 2 equals energy 17.9 meV
Second-neighbour energy (rough) = 0.02 eV
  population factor = 2.17
Lowest barrier = 0.10 eV = 3.87 kT
Silver mass = 107.87 u, hop length = 0.289 nm
Sinusoidal-barrier frequency = 1.46e+12 1/s
Wigner tunnelling correction = 0.23 percent
checks complete
```
